**Monotonic screening in the local Bikerman model**

Outside a single charged planar electrode, the local Bikerman model gives a monotonic potential and an enclosed charge that never changes sign. Here `u` is the potential in units of kT/e, `sigma` the electrode charge in e/nm², `a` the cell edge, `b` = e²/(εkT), and `kappa` the inverse Debye length. The program solves Poisson's equation by finite volumes without assuming monotonicity, and asserts both properties, within round-off, for 40 random mixtures with |u| up to about 44. It also asserts that the cell fractions agree with direct free-energy minimisation and that the surface potential agrees with the first integral. For the 1 mol/L example at −20 µC/cm² the surface potential is −87 mV, and the potential decays without a sign change. In a mixed bath the monovalent cation has a maximum, while the potential and charge density remain monotonic. Two contrasts show what nonlocal terms can do: rods covering ten sites form layers at a wall, and the Bazant-Storey-Kornyshev equation with an assumed correlation length equal to `a` overscreens by 27%. The potential also stays monotonic with the field-dependent Booth permittivity. Its surface value changes to −0.25 V with the prefactor 5/2 used here, but this number depends strongly on the prefactor, which makes the polarisation of water saturate too early: with √73/6 it would be about −0.10 V.

## Program and output

```python
"""
Result under test: outside ONE charged planar electrode the local Bikerman model
(lattice gas, at most one ion per cell of volume a^3) gives a strictly monotonic
potential and no overscreening, for any mixture of ions of equal cell size.

Symbols: u = e*phi/kT; x in nm; charge in units of e; b = e^2/(eps*kT) in nm;
sigma = electrode charge in e/nm^2; D = displacement in e/nm^2; E = -du/dx;
bulk = cell fractions in the bulk (solvent first, valence 0); kappa = 1/Debye length.
The finite-volume solver does not assume that the potential is monotonic.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize

# ---------- parameters of the example (rough typical values) ----------
T = 298.15
eps_r = 78.5
a = 0.6                      # nm, cell edge of a hydrated ion
salt = 1.0                   # mol/L
sigma_uC = -20.0             # uC/cm^2
kT = const.k * T
volt = kT / const.e          # thermal voltage, V
b = const.e**2 / (eps_r * const.epsilon_0 * kT) * 1e9
per_nm3 = const.N_A * 1e3 * 1e-27            # ions per nm^3 at 1 mol/L
sigma = sigma_uC * 0.01 / const.e * 1e-18    # e/nm^2
c0 = salt * per_nm3
kappa = np.sqrt(2 * b * c0)


def fractions(u, bulk, z):
    """Equilibrium cell fractions, one row for each species."""
    logs = np.log(bulk)[:, None] - z[:, None] * np.atleast_1d(u)[None, :]
    w = np.exp(logs - logs.max(axis=0))
    return w / w.sum(axis=0)


def charge(u, bulk, z, cell):
    """Charge density (e/nm^3) and its derivative with respect to u."""
    w = fractions(u, bulk, z)
    mean = z @ w
    var = (z**2) @ w - mean**2
    return mean / cell**3, -var / cell**3


def linear_D(E):
    return E / b, np.full_like(E, 1 / b)


def solve_layer(sig, bulk, z, cell, length, n, displacement=linear_D):
    """Finite volumes and damped Newton: D' = rho, D(0) = sig, u(length) = 0."""
    h = length / n
    weight = np.full(n, h)
    weight[0] = h / 2

    def residual(u):
        E = (u - np.append(u[1:], 0.0)) / h
        D, dD = displacement(E)
        rho, drho = charge(u, bulk, z, cell)
        return D - np.append(sig, D[:-1]) - weight * rho, dD / h, drho

    u = np.zeros(n)
    for _ in range(500):
        F, g, drho = residual(u)
        band = np.zeros((3, n))
        band[1] = g - weight * drho
        band[1, 1:] += g[:-1]
        band[0, 1:] = -g[:-1]
        band[2, :-1] = -g[:-1]
        du = solve_banded((1, 1), band, -F)
        size = np.abs(du).max()
        if size < 1e-8:
            return np.arange(n + 1) * h, np.append(u + du, 0.0)
        t = min(1.0, 3.0 / size)
        norm = np.linalg.norm(F)
        while t > 1e-4 and np.linalg.norm(residual(u + t * du)[0]) > norm:
            t /= 2
        u = u + t * du
    raise RuntimeError("Newton iteration did not converge")


def enclosed_charge(x, u, sig, bulk, z, cell):
    """Electrode charge plus ionic charge, summed outwards."""
    weight = np.full(len(x) - 1, x[1])
    weight[0] /= 2
    return sig + np.cumsum(weight * charge(u[:-1], bulk, z, cell)[0])


# ---------- cell fractions against direct minimisation ----------
z_mix = np.array([0.0, 1.0, 2.0, -1.0])
w_ions = np.array([0.5, 0.5, 1.5]) * per_nm3 * a**3
mix = np.append(1 - w_ions.sum(), w_ions)
u_test = -1.7


def cell_free_energy(p):
    w = np.exp(np.append(0.0, p))
    w /= w.sum()
    mu = np.log(mix / mix[0])
    return np.sum(w * np.log(w)) + np.sum(w * (z_mix * u_test - mu))


p_min = minimize(cell_free_energy, np.zeros(3), tol=1e-10).x
w_min = np.exp(np.append(0.0, p_min))
w_min /= w_min.sum()
assert np.allclose(w_min, fractions(u_test, mix, z_mix)[:, 0], atol=1e-5)

# ---------- random mixtures, sizes and electrode charges ----------
rng = np.random.default_rng(4)
cases, largest_u = 40, 0.0
for _ in range(cases):
    zc1, zc2, za = rng.integers(1, 4, 3)
    wc = rng.uniform(0.05, 1.0, 2)
    w = np.array([wc[0], wc[1], (zc1 * wc[0] + zc2 * wc[1]) / za])
    w *= rng.uniform(0.02, 0.9) / w.sum()
    bulk_r = np.append(1 - w.sum(), w)
    z_r = np.array([0.0, zc1, zc2, -za])
    cell = rng.uniform(0.3, 1.0)
    sig = rng.choice([-1, 1]) * rng.uniform(0.05, 4.0)
    # slope of the charge density against a central difference
    up, d = rng.uniform(-3, 3), 1e-4
    slope = (charge(up + d, bulk_r, z_r, cell)[0]
             - charge(up - d, bulk_r, z_r, cell)[0]) / (2 * d)
    formula = charge(up, bulk_r, z_r, cell)[1]
    assert np.allclose(slope, formula, rtol=1e-5, atol=1e-6)
    k_r = np.sqrt(-b * charge(0.0, bulk_r, z_r, cell)[1][0])
    length = 12 / k_r + 1.2 * abs(sig) * cell**3
    x, u = solve_layer(sig, bulk_r, z_r, cell, length, 1500)
    s = np.sign(sig)
    # 1e-12 and 1e-10 allow for round-off in the far tail
    assert np.all(s * np.diff(u) < 1e-12)
    assert np.all(s * enclosed_charge(x, u, sig, bulk_r, z_r, cell) > -1e-10)
    largest_u = max(largest_u, abs(u[0]))

# ---------- main example: 1:1 electrolyte ----------
z11 = np.array([0.0, 1.0, -1.0])
nu = 2 * a**3 * c0
bulk11 = np.array([1 - nu, nu / 2, nu / 2])
x, u = solve_layer(sigma, bulk11, z11, a, 5.0, 3000)
w = fractions(u, bulk11, z11)
assert np.all(np.diff(u) > 0)
assert np.all(np.diff(w[1]) < 1e-13) and np.all(np.diff(w[2]) > -1e-13)
inside = enclosed_charge(x, u, sigma, bulk11, z11, a) / sigma
assert inside.min() > -1e-10
G = 0.5 * (u[1:] + u[:-1]) * (u[:-1] - u[1:]) / x[1] / b
assert np.all(np.diff(G) < 1e-12) and G.min() > 0
u0_formula = -np.arccosh(1 + np.expm1(a**3 * b * sigma**2 / 2) / nu)
assert abs(u[0] - u0_formula) < 1e-3
i1, i2 = np.searchsorted(x, [2.0, 3.0])
kappa_tail = np.log(u[i1] / u[i2]) / (x[i2] - x[i1])
assert abs(kappa_tail / kappa - 1) < 1e-3
u_gc = 2 * np.arcsinh(b * sigma / (2 * kappa))
x90 = np.interp(0.9, 1 - inside, x[:-1] + x[1] / 2)

# ---------- mixture: one species may peak, the potential may not ----------
xm, um = solve_layer(sigma, mix, z_mix, a, 5.0, 3000)
wm = fractions(um, mix, z_mix)
peak = int(np.argmax(wm[1]))
assert np.all(np.diff(um) > 0) and np.all(np.diff(z_mix @ wm) < 1e-13)
assert peak > 5 and wm[1, peak] > 1.05 * wm[1, 0]
assert abs((z_mix @ wm)[peak] - 1) < 0.02
to_molar = 1 / (a**3 * per_nm3)


# ---------- uncharged rods at a wall: exact lattice sums ----------
def rod_profile(sites, filling):
    """Density of rods near a wall over bulk density; a rod covers `sites` sites."""
    n, rho = 60 * sites, filling / sites
    fug = rho * (1 - (sites - 1) * rho)**(sites - 1) / (1 - sites * rho)**sites
    Z = np.ones(n + 1)
    for k in range(1, n + 1):
        Z[k] = Z[k - 1] + (fug * Z[k - sites] if k >= sites else 0.0)
    start = np.arange(n - sites + 1)
    return fug * Z[start] * Z[n - sites - start] / Z[n] / rho


filling, sites = 0.7, 10
flat = rod_profile(1, filling)
rods = rod_profile(sites, filling)
assert np.allclose(flat, 1, atol=1e-10)
assert abs(rods[len(rods) // 2] - 1) < 1e-6
rod_min = rods[:sites + 1].min()
rod_second = rods[sites:2 * sites].max()
assert rod_min < 0.8 and rod_second > 1.1


# ---------- nonlocal correlation term (Bazant-Storey-Kornyshev) ----------
def tail_roots(l):
    root = np.sqrt(1 - 4 * (l * kappa)**2 + 0j)
    return np.sqrt((1 + root) / (2 * l**2)), np.sqrt((1 - root) / (2 * l**2))


def solve_bsk(l):
    q = np.array(tail_roots(l))
    grid = np.linspace(0, 10, 800)
    step = 0.25
    coef = np.linalg.solve(np.array([q, q**3]), [b * sigma * step, 0])
    y = np.array([np.real(((-q)**k * coef) @ np.exp(-np.outer(q, grid)))
                  for k in range(4)])

    def rhs(_, v):
        rho = charge(v[0], bulk11, z11, a)[0]
        return np.array([v[1], v[2], v[3], (v[2] + b * rho) / l**2])

    for part in (0.25, 0.5, 0.75, 1.0):
        y = y * part / step
        step = part
        sol = solve_bvp(rhs, lambda p, r: np.array(
            [p[1] + b * sigma * part, p[3], r[0], r[1]]),
            grid, y, tol=1e-6, max_nodes=20000)
        assert sol.success
        grid, y = sol.x, sol.y
    fine = np.linspace(0, 10, 20001)
    v = sol.sol(fine)
    return fine, v[0], -(v[1] - l**2 * v[3]) / (b * sigma)


xb, ub, inside_bsk = solve_bsk(a)
_, _, inside_short = solve_bsk(0.3 / kappa)
assert a * kappa > 0.5 and inside_bsk.min() < -0.005
assert inside_short.min() > -1e-4      # solver tolerance in the far tail
change = np.where(ub[:-1] * ub[1:] < 0)[0][:2]
zeros = xb[change] - ub[change] * xb[1] / (ub[change + 1] - ub[change])
half_wave = np.pi / abs(tail_roots(a)[0].imag)
assert abs((zeros[1] - zeros[0]) / half_wave - 1) < 0.03

# ---------- dielectric saturation (Booth permittivity of water) ----------
n2 = 1.33**2
dipole = 1.85 * 1e-21 / const.c                   # C m, rough molecular dipole
booth = 5 * dipole * (n2 + 2) / (2 * kT)          # m/V; results depend strongly on the factor 5/2
beta = booth * volt * 1e9                         # for E in (kT/e)/nm


def booth_D(E):
    s = beta * E
    small = np.abs(s) < 0.02
    t = np.where(small, 1.0, np.clip(s, -300, 300))
    L = np.where(small, s / 3 - s**3 / 45, 1 / np.tanh(t) - 1 / t)
    dL = np.where(small, 1 / 3 - s**2 / 15, 1 / t**2 - 1 / np.sinh(t)**2)
    r = n2 / eps_r
    return (r * E + (1 - r) * 3 * L / beta) / b, (r + (1 - r) * 3 * dL) / b


xs, us = solve_layer(sigma, bulk11, z11, a, 5.0, 3000, booth_D)
assert np.all(np.diff(us) > 0)
E_sat = brentq(lambda E: float(booth_D(np.array(E))[0]) - sigma, -2000, 0)
work = quad(lambda E: E * float(booth_D(np.array(E))[1]), 0, E_sat,
            limit=200)[0]
pressure = np.log(np.sum(bulk11 * np.exp(-z11 * us[0]))) / a**3
assert abs(pressure / work - 1) < 5e-3
eps_sat = b * sigma / E_sat * eps_r
to_MVcm = volt * 10                               # (kT/e)/nm to MV/cm

# ---------- departure from equilibrium at a plating current ----------
j_mA, diff_cm2 = 10.0, 1e-5
drop = (j_mA * 10) * (1e-9 / kappa) / (const.e * diff_cm2 * 1e-4 * c0 * 1e27)
assert drop < 1e-3

# ---------- output ----------
print(f"temperature: {T:.2f} K; relative permittivity: {eps_r:.1f}")
print(f"cell edge a: {a:.2f} nm; salt: {salt:.2f} mol/L")
print(f"electrode charge: {sigma_uC:.1f} uC/cm2 = {sigma:.4f} e/nm2")
print(f"thermal voltage kT/e: {volt*1e3:.3f} mV")
print(f"b = e^2/(eps kT): {b:.4f} nm")
print(f"bulk ion density c0: {c0:.4f} per nm3")
print(f"bulk ion filling nu: {nu:.4f}")
print(f"Debye length: {1/kappa:.4f} nm; kappa: {kappa:.4f} per nm")
print(f"kappa from numerical tail: {kappa_tail:.4f} per nm")
print(f"exponent a^3 b sigma^2/2: {a**3*b*sigma**2/2:.4f}")
print(f"surface u, formula: {u0_formula:.4f}; numerical: {u[0]:.4f}")
print(f"surface potential, Bikerman: {u0_formula*volt*1e3:.2f} mV")
print(f"surface potential, Gouy-Chapman: {u_gc*volt*1e3:.2f} mV")
print(f"surface cation cell fraction, Bikerman: {w[1,0]:.4f}")
print(f"surface cation density, Bikerman: {w[1,0]*to_molar:.3f} mol/L")
print(f"surface cation density, Gouy-Chapman: {salt*np.exp(-u_gc):.3f} mol/L")
print(f"close-packing limit 1/a^3: {to_molar:.3f} mol/L")
print(f"distance where 90% of charge is screened: {x90:.3f} nm")
for xp in (0.0, 0.2, 0.5, 1.0, 2.0):
    print(f"potential at x = {xp:.1f} nm: "
          f"{np.interp(xp, x, u)*volt*1e3:.4f} mV")
print(f"smallest enclosed charge / sigma, Bikerman: {inside.min():.1e}")
print(f"random mixtures tested: {cases}; largest |u|: {largest_u:.1f}")
print("mixed bath: 0.5 M(+), 0.5 M(2+), 1.5 M(-), in mol/L")
print(f"mixed bath surface potential: {um[0]*volt*1e3:.2f} mV")
print(f"monovalent cation at surface: {wm[1,0]*to_molar:.4f} mol/L")
print(f"monovalent cation at peak: {wm[1,peak]*to_molar:.4f} mol/L")
print(f"position of that peak: {xm[peak]:.3f} nm")
print(f"mean valence per cell at peak: {(z_mix @ wm)[peak]:.3f}")
print(f"rods: filling {filling:.2f}, {sites} sites per rod")
print(f"rod density/bulk at contact: {rods[0]:.3f}")
print(f"rod density/bulk, first minimum: {rod_min:.3f}")
print(f"rod density/bulk, second maximum: {rod_second:.3f}")
print(f"one-site rods, largest deviation from 1: {abs(flat-1).max():.1e}")
print(f"Bjerrum length: {b/(4*np.pi):.4f} nm")
print(f"BSK with l = a: l*kappa = {a*kappa:.3f} (threshold 0.5)")
print(f"BSK smallest enclosed charge / sigma: {inside_bsk.min():.4f}")
print(f"BSK position of that minimum: {xb[inside_bsk.argmin()]:.3f} nm")
print(f"BSK first zero of potential: {zeros[0]:.3f} nm")
print(f"BSK zero spacing: {zeros[1]-zeros[0]:.3f} nm")
print(f"BSK zero spacing from tail root: {half_wave:.3f} nm")
print(f"BSK, l*kappa = 0.3, smallest enclosed/sigma: {inside_short.min():.1e}")
print(f"surface field, constant permittivity: {b*sigma*to_MVcm:.2f} MV/cm")
print(f"surface field, Booth permittivity: {E_sat*to_MVcm:.2f} MV/cm")
print(f"surface relative permittivity, Booth: {eps_sat:.2f}")
print(f"surface potential, Booth: {us[0]*volt*1e3:.1f} mV")
print(f"gap a/2 drop, constant permittivity: {b*sigma*a/2*volt*1e3:.1f} mV")
print(f"gap a/2 drop, Booth surface field: {E_sat*a/2*volt*1e3:.1f} mV")
print(f"current: {j_mA:.0f} mA/cm2; diffusivity: {diff_cm2:.0e} cm2/s")
print(f"drive across one Debye length: {drop:.1e} kT")
print("tests ok")
```

It prints:

```
temperature: 298.15 K; relative permittivity: 78.5
cell edge a: 0.60 nm; salt: 1.00 mol/L
electrode charge: -20.0 uC/cm2 = -1.2483 e/nm2
thermal voltage kT/e: 25.693 mV
b = e^2/(eps kT): 8.9719 nm
bulk ion density c0: 0.6022 per nm3
bulk ion filling nu: 0.2602
Debye length: 0.3042 nm; kappa: 3.2872 per nm
kappa from numerical tail: 3.2872 per nm
exponent a^3 b sigma^2/2: 1.5099
surface u, formula: -3.3699; numerical: -3.3698
surface potential, Bikerman: -86.58 mV
surface potential, Gouy-Chapman: -66.93 mV
surface cation cell fraction, Bikerman: 0.8356
surface cation density, Bikerman: 6.423 mol/L
surface cation density, Gouy-Chapman: 13.534 mol/L
close-packing limit 1/a^3: 7.688 mol/L
distance where 90% of charge is screened: 0.690 nm
potential at x = 0.0 nm: -86.5801 mV
potential at x = 0.2 nm: -44.3021 mV
potential at x = 0.5 nm: -16.3738 mV
potential at x = 1.0 nm: -3.1592 mV
potential at x = 2.0 nm: -0.1180 mV
smallest enclosed charge / sigma, Bikerman: 1.4e-07
random mixtures tested: 40; largest |u|: 44.3
mixed bath: 0.5 M(+), 0.5 M(2+), 1.5 M(-), in mol/L
mixed bath surface potential: -50.66 mV
monovalent cation at surface: 0.7936 mol/L
monovalent cation at peak: 0.9972 mol/L
position of that peak: 0.082 nm
mean valence per cell at peak: 1.003
rods: filling 0.70, 10 sites per rod
rod density/bulk at contact: 2.703
rod density/bulk, first minimum: 0.409
rod density/bulk, second maximum: 1.267
one-site rods, largest deviation from 1: 6.7e-16
Bjerrum length: 0.7140 nm
BSK with l = a: l*kappa = 1.972 (threshold 0.5)
BSK smallest enclosed charge / sigma: -0.2695
BSK position of that minimum: 0.831 nm
BSK first zero of potential: 0.831 nm
BSK zero spacing: 2.196 nm
BSK zero spacing from tail root: 2.197 nm
BSK, l*kappa = 0.3, smallest enclosed/sigma: 2.3e-15
surface field, constant permittivity: -2.88 MV/cm
surface field, Booth permittivity: -37.31 MV/cm
surface relative permittivity, Booth: 6.05
surface potential, Booth: -249.8 mV
gap a/2 drop, constant permittivity: -86.3 mV
gap a/2 drop, Booth surface field: -1119.4 mV
current: 10 mA/cm2; diffusivity: 1e-05 cm2/s
drive across one Debye length: 3.2e-07 kT
tests ok
```
